# How Many Angular Momenta a Plane Wave Needs on a Sphere: a numerical check

```python
"""Angular momentum content of a plane wave on a sphere.

Result under test: exp(i K.r) on a sphere of radius R has surface weight
w_l = (2l+1) j_l(x)^2 in angular momentum l, with x = K R. The weight
extends to l about x and then falls over a width of order x^(1/3).
T_L(x) = sum of w_l over l > L is the weight missing after a cutoff L.
Near L = x: T_L = pi (2/x)^(1/3) [Ai'(z)^2 - z Ai(z)^2],
with z = (L+1-x) (2/x)^(1/3).
Lengths are in angstrom, wave numbers in 1/angstrom, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.special import spherical_jn, lpmv, gammaln, airy


def weights(l, x):
    return (2 * l + 1) * spherical_jn(l, x) ** 2


def top_l(L, x):
    return int(max(L, x) + 60 + 10 * x ** (1 / 3))


def missing(L, x):
    return np.sum(weights(np.arange(L + 1, top_l(L, x)), x))


def missing_slope(L, x):
    l = np.arange(L + 1, top_l(L, x))
    return 3 * np.sum((2 * l + 1) * spherical_jn(l, x, derivative=True) ** 2)


def airy_missing(L, x):
    scale = (2 / x) ** (1 / 3)
    z = (L + 1 - x) * scale
    ai, aip, _, _ = airy(z)
    return np.pi * scale * (aip ** 2 - z * ai ** 2)


def needed_l(x, tolerance):
    w = weights(np.arange(top_l(0, x)), x)
    tails = np.cumsum(w[::-1])[::-1] - w
    return int(np.argmax(tails < tolerance))


# Product quadrature on the unit sphere.
n_theta, n_phi, l_quad = 40, 80, 30
cos_t, w_t = np.polynomial.legendre.leggauss(n_theta)
phi = 2 * np.pi * np.arange(n_phi) / n_phi
sin_t = np.sqrt(1 - cos_t ** 2)
unit = np.stack([sin_t[:, None] * np.cos(phi),
                 sin_t[:, None] * np.sin(phi),
                 cos_t[:, None] * np.ones(n_phi)], axis=-1)


def surface_mean(f):
    return np.sum(w_t[:, None] * f) / (2 * n_phi)


def projected_weights(f):
    """Surface mean square of f in each l, by projection on Y_lm."""
    result = np.zeros(l_quad + 1)
    for m in range(-l_quad, l_quad + 1):
        fm = f @ np.exp(-1j * m * phi) * (2 * np.pi / n_phi)
        k = abs(m)
        for l in range(k, l_quad + 1):
            log_norm = 0.5 * (np.log((2 * l + 1) / (4 * np.pi))
                              + gammaln(l - k + 1) - gammaln(l + k + 1))
            y = np.exp(log_norm) * lpmv(k, l, cos_t)
            result[l] += abs(np.sum(w_t * y * fm)) ** 2 / (4 * np.pi)
    return result


# Plane wave in a general direction: projection against Bessel weights.
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14.0)
cos_gamma = unit @ direction
l_all = np.arange(l_quad + 1)
for x in (7.0, 8.0, 9.0):
    wave = np.exp(1j * x * cos_gamma)
    direct = projected_weights(wave)
    assert np.allclose(direct, weights(l_all, x), atol=1e-11)
    assert abs(direct.sum() - 1) < 1e-10
    assert abs(np.sum(l_all * (l_all + 1) * direct) - 2 * x**2 / 3) < 1e-7
    slope = projected_weights(1j * cos_gamma * wave)
    assert abs(slope.sum() - 1 / 3) < 1e-10
    for L in (8, 10):
        assert abs(3 * slope[L + 1:].sum() - missing_slope(L, x)) < 1e-9

# Classical distribution of angular momentum at large x.
for L in (100, 150):
    classical = np.sqrt(1 - ((L + 1) / 200) ** 2)
    assert abs(missing(L, 200.0) - classical) < 0.01

# Derivative of the missing weight, and its growth with x.
step = 1e-4
for L, x in ((8, 7.0), (8, 9.0), (10, 8.0), (5, 12.0)):
    numeric = (missing(L, x + step) - missing(L, x - step)) / (2 * step)
    formula = 2 * (L + 1) * spherical_jn(L, x) * spherical_jn(L + 1, x)
    assert abs(numeric - formula) < 1e-7
for L in range(1, 13):
    grid = np.linspace(0.1, np.sqrt(L * (L + 1)) + np.pi / 2, 80)
    values = np.array([missing(L, x) for x in grid])
    assert np.all(np.diff(values) > -1e-14)
    assert np.all(spherical_jn(L, grid) > 0)

# WKB weights beyond the turning point; leading-order formula.
for l in range(10, 21):
    x, nu = 8.0, l + 0.5
    alpha = np.arccosh(nu / x)
    action = nu * (alpha - np.tanh(alpha))
    wkb = nu * np.exp(-2 * action) / (2 * x * np.sqrt(nu**2 - x**2))
    assert abs(wkb / weights(l, x) - 1) < 0.15

# Airy estimate: close near the edge, increasingly too low far beyond it.
assert abs(airy_missing(1000, 1000.0) / missing(1000, 1000.0) - 1) < 0.03
assert abs(airy_missing(8, 8.0) / missing(8, 8.0) - 1) < 0.10
for L in (8, 9, 10):
    for x in (7.0, 8.0, 9.0):
        assert 0.5 < airy_missing(L, x) / missing(L, x) < 2

# From x = 10 to 1000 the ratio of the needed cutoff to x falls toward 1.
large_x = (10.0, 100.0, 1000.0)
large_l = [needed_l(x, 0.01) for x in large_x]
ratios = [L / x for L, x in zip(large_l, large_x)]
assert ratios[0] > ratios[1] > ratios[2] and abs(ratios[2] - 1) < 0.03

# Model superposition of all waves below the cutoff.
radius, x_max, cell, L_cut = 1.2, 8.0, 3.0, 8
k_max = x_max / radius
energy = (const.hbar * k_max * 1e10) ** 2 / (2 * const.m_e * const.e)
decay = 3.0
offset = np.array([0.7, 0.4, 0.2])
bloch = np.array([0.1, 0.2, 0.3])
n = np.arange(-5, 6)
grid_n = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
K = 2 * np.pi / cell * (grid_n + bloch)
K = K[np.linalg.norm(K, axis=1) <= k_max]
K_len = np.linalg.norm(K, axis=1)
phases = np.exp(-1j * K @ offset)
waves = np.exp(1j * radius * (unit.reshape(-1, 3) @ K.T))
wave_tails = np.array([missing(L_cut, q * radius) for q in K_len])
fractions = []
for modulus in (np.exp(-(K_len / decay) ** 2), np.ones(len(K))):
    psi = (waves @ (modulus * phases)).reshape(n_theta, n_phi)
    by_l = projected_weights(psi)
    total = surface_mean(abs(psi) ** 2)
    assert abs(by_l.sum() / total - 1) < 1e-9
    lost = by_l[L_cut + 1:].sum()
    assert np.sqrt(lost) <= np.sum(modulus * np.sqrt(wave_tails))
    fractions.append(lost / total)
assert fractions[0] < 0.1 * fractions[1]
assert fractions[0] < 0.1 * missing(L_cut, x_max)

print(f"sphere radius R = {radius:.1f} angstrom")
print(f"R Kmax = {x_max:.1f} (no unit)")
print(f"Kmax = {k_max:.3f} 1/angstrom")
print(f"free-electron energy at Kmax = {energy:.1f} eV")
print("surface weight w_l at R K = 8, in percent:")
for l in range(13):
    print(f"  l = {l:2d}: {100 * weights(l, x_max):.3f}")
print("missing weight in percent, for R K = 7, 8, 9:")
for L in range(6, 13):
    row = "  ".join(f"{100 * missing(L, x):8.4f}" for x in (7., 8., 9.))
    print(f"  lmax = {L:2d}: {row}")
print("Airy estimate of missing weight in percent, R K = 7, 8, 9:")
for L in (8, 10):
    row = "  ".join(f"{100 * airy_missing(L, x):8.4f}" for x in (7., 8., 9.))
    print(f"  lmax = {L:2d}: {row}")
print("rms jump in percent of rms wave, R K = 7, 8, 9:")
for L in (8, 10):
    row = "  ".join(f"{100 * missing(L, x)**0.5:7.2f}" for x in (7., 8., 9.))
    print(f"  lmax = {L:2d}: {row}")
print("missing slope weight in percent, R K = 7, 8, 9:")
for L in (8, 10):
    row = "  ".join(f"{100 * missing_slope(L, x):8.4f}" for x in (7., 8., 9.))
    print(f"  lmax = {L:2d}: {row}")
print("smallest lmax for missing weight below 1 and 0.01 percent:")
for x in (7.0, 8.0, 9.0):
    print(f"  R K = {x:.0f}: {needed_l(x, 1e-2)} and {needed_l(x, 1e-4)}")
print("smallest lmax for missing weight below 1 percent, large R K:")
for x, L in zip(large_x, large_l):
    print(f"  R K = {x:.0f}: lmax = {L}, ratio = {L / x:.3f}")
print(f"cubic cell side = {cell:.1f} angstrom, waves = {len(K)}")
print(f"Bloch vector in units of 2 pi/side = {bloch}")
print(f"centre offset = {offset} angstrom")
print(f"Gaussian decay constant = {decay:.1f} 1/angstrom")
print(f"Gaussian modulus at Kmax = {np.exp(-(k_max / decay)**2):.5f}")
print(f"missing, Gaussian, lmax 8 = {100 * fractions[0]:.3e} percent")
print(f"missing, equal moduli, lmax 8 = {100 * fractions[1]:.3f} percent")
print("finished without a failed check")
```

Output:

```
sphere radius R = 1.2 angstrom
R Kmax = 8.0 (no unit)
Kmax = 6.667 1/angstrom
free-electron energy at Kmax = 169.3 eV
surface weight w_l at R K = 8, in percent:
  l =  0: 1.529
  l =  1: 0.340
  l =  2: 6.166
  l =  3: 7.434
  l =  4: 0.392
  l =  5: 17.615
  l =  6: 30.479
  l =  7: 22.426
  l =  8: 9.856
  l =  9: 2.969
  l = 10: 0.661
  l = 11: 0.114
  l = 12: 0.016
missing weight in percent, for R K = 7, 8, 9:
  lmax =  6:  14.2736   36.0447   62.1830
  lmax =  7:   3.7091   13.6188   33.6391
  lmax =  8:   0.7189    3.7625   13.0683
  lmax =  9:   0.1081    0.7933    3.8020
  lmax = 10:   0.0130    0.1321    0.8601
  lmax = 11:   0.0013    0.0178    0.1560
  lmax = 12:   0.0001    0.0020    0.0232
Airy estimate of missing weight in percent, R K = 7, 8, 9:
  lmax =  8:   0.6153    3.4816   12.7469
  lmax = 10:   0.0091    0.1066    0.7593
rms jump in percent of rms wave, R K = 7, 8, 9:
  lmax =  8:    8.48    19.40    36.15
  lmax = 10:    1.14     3.63     9.27
missing slope weight in percent, R K = 7, 8, 9:
  lmax =  8:   1.9245    5.9464   11.4659
  lmax = 10:   0.0646    0.4314    1.8236
smallest lmax for missing weight below 1 and 0.01 percent:
  R K = 7: 8 and 11
  R K = 8: 9 and 12
  R K = 9: 10 and 13
smallest lmax for missing weight below 1 percent, large R K:
  R K = 10: lmax = 11, ratio = 1.100
  R K = 100: lmax = 102, ratio = 1.020
  R K = 1000: lmax = 1003, ratio = 1.003
cubic cell side = 3.0 angstrom, waves = 132
Bloch vector in units of 2 pi/side = [0.1 0.2 0.3]
centre offset = [0.7 0.4 0.2] angstrom
Gaussian decay constant = 3.0 1/angstrom
Gaussian modulus at Kmax = 0.00717
missing, Gaussian, lmax 8 = 9.214e-04 percent
missing, equal moduli, lmax 8 = 0.299 percent
finished without a failed check
```
